# Growth-Direction Strain of a Pseudomorphic Layer in a Thin Foil: a program that tests the result

```python
"""
Strain of a coherent misfitting layer before and after thinning to a foil.

Result under test: the growth-direction strain, measured from the substrate
lattice, is f(1+nu)/(1-nu) in bulk and f(1+nu) in a very thin foil.
For intermediate foils the thickness-mean strain of an isotropic layer, with
substrate material extending well beyond it on both sides, follows from a
Fourier integral whose relaxation kernel is
    R(a) = 2 sinh(a)^2 / (a (a + sinh(a) cosh(a))),  a = k t / 2.

f: misfit (layer minus substrate lattice parameter, over substrate's)
nu: Poisson's ratio; h: layer thickness; t: foil thickness; rho = h/t
x: long held direction; y: foil normal; z: growth direction
k: wave number along z. Strain factors below are strains divided by f.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Composite Gauss quadrature on 0 < a < 2000.
gauss_x, gauss_w = np.polynomial.legendre.leggauss(8)
panel = 0.5
starts = np.arange(0.0, 2000.0, panel)
a = (starts[:, None] + panel * (gauss_x + 1) / 2).ravel()
w = np.tile(gauss_w * panel / 2, len(starts))
T = np.tanh(a)
sech = 1 / np.cosh(np.minimum(a, 300.0))
den = a * sech**2 + T
R = 2 * T**2 / (a * den)


def relaxation(rho, zeta=0.0):
    """Thickness-mean relaxation at z = zeta*t/2."""
    return 2 / np.pi * np.sum(w * R * np.sin(a * rho) * np.cos(a * zeta) / a)


def formula(rho, nu):
    """Strain factors at centre, layer mean, foil surface and mid-plane."""
    bulk = (1 + nu) / (1 - nu)
    centre = bulk * (1 - nu * relaxation(rho))
    mean_relax = 2 / (np.pi * rho) * np.sum(w * R * np.sin(a * rho)**2 / a**2)
    layer_mean = bulk * (1 - nu * mean_relax)
    sine = 2 / np.pi * w * np.sin(a * rho) / a
    P = 1 - np.sum(sine * 2 * a * sech**2 / den)
    surface = (1 + nu) * (1 + P)
    szz_mid = np.sum(sine * sech * (T - a) / den)
    syy_mid = np.sum(sine * sech * (T + a) / den)
    middle = bulk * (1 + (1 - nu) * szz_mid - nu * syy_mid)
    return dict(centre=centre, mean=layer_mean, surface=surface, middle=middle)


def finite_elements(rho, nu, n=60):
    """Quarter foil, half thickness 1, half layer rho, unit misfit."""
    d, ny, nl = 1 / n, n, int(round(rho * n))
    nz = nl + 6 * n
    lam = nu / ((1 + nu) * (1 - 2 * nu))
    mu = 1 / (2 * (1 + nu))
    D = np.array([[lam + 2*mu, lam, 0], [lam, lam + 2*mu, 0], [0, 0, mu]])
    misfit_stress = (3 * lam + 2 * mu) * np.array([1.0, 1.0, 0.0])
    Ke, Fe = np.zeros((8, 8)), np.zeros(8)
    points = (1 + np.array([-1, 1]) / np.sqrt(3)) / 2
    for p in points:
        for q in points:
            dy = np.array([-(1-q), 1-q, q, -q]) / d
            dz = np.array([-(1-p), -p, p, 1-p]) / d
            B = np.zeros((3, 8))
            B[0, 0::2], B[1, 1::2] = dy, dz
            B[2, 0::2], B[2, 1::2] = dz, dy
            Ke += B.T @ D @ B * d*d / 4
            Fe += B.T @ misfit_stress * d*d / 4
    iz, iy = np.meshgrid(np.arange(nz), np.arange(ny), indexing="ij")
    first = (iz * (ny + 1) + iy).ravel()
    nodes = np.stack([first, first+1, first+ny+2, first+ny+1], axis=1)
    dofs = np.stack([2*nodes, 2*nodes+1], axis=2).reshape(-1, 8)
    size = 2 * (ny + 1) * (nz + 1)
    K = coo_matrix((np.tile(Ke.ravel(), len(dofs)),
                    (np.repeat(dofs, 8, axis=1).ravel(),
                     np.tile(dofs, (1, 8)).ravel())), shape=(size, size)).tocsr()
    F = np.zeros(size)
    inside = dofs[iz.ravel() < nl]
    np.add.at(F, inside.ravel(), np.tile(Fe, len(inside)))
    free = np.ones(size, dtype=bool)
    free[2 * np.arange(nz + 1) * (ny + 1)] = False
    free[2 * np.arange(ny + 1) + 1] = False
    u = np.zeros(size)
    u[free] = spsolve(K[free][:, free].tocsc(), F[free])
    uz = u[1::2].reshape(nz + 1, ny + 1)
    average = (uz[:, 1:] + uz[:, :-1]).sum(axis=1) * d / 2
    i = 2 * nl
    return dict(centre=average[1]/d, mean=average[nl]/rho,
                surface=uz[1, -1]/d, middle=uz[1, 0]/d,
                total=average[-1]/rho, zeta=(i + 0.5)*d,
                outside=(average[i+1]-average[i])/d)


def hooke_limit(c11, c12, c44, angle, thin):
    """Strain factor from a rotated cubic stiffness tensor."""
    C = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            C[i, i, j, j] = c11 if i == j else c12
            if i != j:
                C[i, j, i, j] = C[i, j, j, i] = c44
    c, s = np.cos(angle), np.sin(angle)
    Q = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    C = np.einsum("ai,bj,ck,dl,ijkl->abcd", Q, Q, Q, Q, C, optimize=True)
    M = np.einsum("iijj->ij", C)
    held, free = ([0], [1, 2]) if thin else ([0, 1], [2])
    strain = np.linalg.solve(M[np.ix_(free, free)],
                             M[np.ix_(free, held)].sum(axis=1))
    return 1 + strain[-1]


# Limiting laws from the three-dimensional Hooke equations.
for ratio in (0.1, 0.28, 0.4):
    lam = ratio / ((1 + ratio) * (1 - 2 * ratio))
    mu = 1 / (2 * (1 + ratio))
    for angle in (0, np.pi / 4):
        args = (lam + 2 * mu, lam, mu, angle)
        assert abs(hooke_limit(*args, False) - (1+ratio)/(1-ratio)) < 1e-12
        assert abs(hooke_limit(*args, True) - (1+ratio)) < 1e-12

# Small-wave-number behaviour and exponential approach to the thin limit.
s = sp.symbols("s")
sinh_series = sum(s**(2*j+1)/sp.factorial(2*j+1) for j in range(6))
sinh2_series = sum((2*s)**(2*j+1)/sp.factorial(2*j+1) for j in range(6))
R_series = sp.cancel(2*sinh_series**2/(s*(s+sinh2_series/2)))
assert sp.expand(sp.series(R_series, s, 0, 6).removeO() - (1-s**4/45)) == 0
pole = complex(mp.findroot(lambda v: v + mp.sinh(v)*mp.cosh(v),
                           mp.mpc(1.1, 2.1)))
pole_value = 1 + 4*np.real(np.tanh(pole)**2/pole**2*np.exp(2j*pole))
assert abs(relaxation(2.0) - pole_value) < 2e-5

# Example inputs: rough values for silicon-germanium buried in silicon,
# with both treated as one isotropic material.
f, nu, h, t = 0.008, 0.28, 10.0, 50.0
substrate_a = 0.543
bulk, thin = (1 + nu)/(1 - nu), 1 + nu
scan = np.arange(0.8, 2.01, 0.05)
scan_values = np.array([relaxation(v) for v in scan])
peak_rho = scan[np.argmax(scan_values)]

# Independent elastic solution for several thicknesses and Poisson ratios.
cases = [(h/t, nu), (0.5, 0.40), (peak_rho, nu)]
fem_results = []
for rho, ratio in cases:
    numeric, analytic = finite_elements(rho, ratio), formula(rho, ratio)
    fem_results.append(numeric)
    # Tolerances allow for the finite mesh near the surface interface corner.
    for name, tolerance in (("centre", .005), ("mean", .005),
                            ("middle", .01), ("surface", .03)):
        error = abs(numeric[name] - analytic[name])
        assert error < tolerance, (rho, ratio, name, error)
    outside = -ratio*(1+ratio)/(1-ratio)*relaxation(rho, numeric["zeta"])
    assert abs(numeric["outside"] - outside) < .005
    assert abs(numeric["total"] - (1 + ratio)) < 1e-8
assert fem_results[-1]["centre"] < thin - 0.005
assert abs(formula(5.0, nu)["centre"] - thin) < 1e-4
assert abs(formula(0.01, nu)["centre"] - bulk) < 0.06
assert abs(formula(0.01, nu)["surface"] - 2*thin) < 0.06

result = formula(h/t, nu)
print(f"Misfit f: {100*f:.3f} %; Poisson ratio: {nu:.2f}")
print(f"Layer thickness: {h:.1f} nm; example foil: {t:.1f} nm")
print(f"Rough substrate lattice parameter: {substrate_a:.3f} nm")
print(f"Bulk factor: {bulk:.4f}; strain: {100*f*bulk:.4f} %")
print(f"Thin-foil factor: {thin:.4f}; strain: {100*f*thin:.4f} %")
print(f"Thin/bulk strain ratio: {thin/bulk:.4f}")
print(f"Bulk layer lattice parameter along z: {substrate_a*(1+f*bulk):.5f} nm")
print(f"Thin layer lattice parameter along z: {substrate_a*(1+f*thin):.5f} nm")
print("Foil nm | h/t | centre strain % | layer-mean strain %")
for foil in (2, 5, 10, 20, 50, 100, 200, 1000):
    row = formula(h/foil, nu)
    print(f"{foil:7.0f} | {h/foil:5.2f} | {100*f*row['centre']:.4f} | "
          f"{100*f*row['mean']:.4f}")
print(f"Example centre relaxation G: {relaxation(h/t):.4f}")
print(f"Example centre factor, formula: {result['centre']:.4f}")
print(f"Example centre factor, finite elements: {fem_results[0]['centre']:.4f}")
print(f"Example layer-mean factor, formula: {result['mean']:.4f}")
print(f"Example layer-mean factor, finite elements: {fem_results[0]['mean']:.4f}")
print(f"Misfit read with bulk formula: {100*f*result['mean']/bulk:.4f} %")
print(f"Misfit read with thin formula: {100*f*result['mean']/thin:.4f} %")
print(f"Layer-centre strain at foil surface: {100*f*result['surface']:.4f} %")
print(f"Layer-centre strain at foil mid-plane: {100*f*result['middle']:.4f} %")
outside = -nu*bulk*relaxation(h/t, 2*(h/2+10)/t)
print(f"Substrate strain 10 nm from interface: {100*f*outside:.4f} %")
print(f"Integrated layer-plus-substrate extension: {f*h*thin:.5f} nm")
print(f"Largest G on scan: {scan_values.max():.4f} at h/t = {peak_rho:.2f}")
print(f"Smallest centre factor on scan: {bulk*(1-nu*scan_values.max()):.4f}")
print(f"Leading pole a: {pole.real:.4f} + {pole.imag:.4f} i")

# Size neglected effects from rough cubic constants in GPa.
silicon = np.array([166.0, 64.0, 80.0])
germanium = np.array([128.0, 48.0, 67.0])
alloy = 0.8*silicon + 0.2*germanium
print("Rough Si C11, C12, C44: " + ", ".join(f"{v:.0f}" for v in silicon) + " GPa")
print("Rough Ge C11, C12, C44: " + ", ".join(f"{v:.0f}" for v in germanium) + " GPa")
print(f"Cubic Si bulk factor: {hooke_limit(*silicon, 0, False):.4f}")
print(f"Cubic Si thin factor, [100] foil: {hooke_limit(*silicon, 0, True):.4f}")
cut110 = hooke_limit(*silicon, np.pi/4, True)
print(f"Cubic Si thin factor, [110] foil: {cut110:.4f}")
print(f"[110] change from isotropic thin factor: {100*(cut110/thin-1):.2f} %")
alloy110 = hooke_limit(*alloy, np.pi/4, True)
print(f"20% Ge stiffness, thin [110] factor: {alloy110:.4f}")
print(f"Change in this thin factor due to alloy stiffness: {100*(alloy110/cut110-1):.2f} %")
c11, c12, _ = silicon
young = (c11-c12)*(c11+2*c12)/(c11+c12)
surface_stress = 1.0
film_stress = 2*surface_stress/t
surface_strain = film_stress*(1-nu)/young
print(f"Rough surface stress: {surface_stress:.1f} N/m per face")
print(f"Balancing foil stress: {1000*film_stress:.1f} MPa")
print(f"Common surface-stress strain size: {100*surface_strain:.4f} %")
print("finished without a failed check")
```

Printed output:

```
Misfit f: 0.800 %; Poisson ratio: 0.28
Layer thickness: 10.0 nm; example foil: 50.0 nm
Rough substrate lattice parameter: 0.543 nm
Bulk factor: 1.7778; strain: 1.4222 %
Thin-foil factor: 1.2800; strain: 1.0240 %
Thin/bulk strain ratio: 0.7200
Bulk layer lattice parameter along z: 0.55072 nm
Thin layer lattice parameter along z: 0.54856 nm
Foil nm | h/t | centre strain % | layer-mean strain %
      2 |  5.00 | 1.0240 | 1.0316
      5 |  2.00 | 1.0191 | 1.0431
     10 |  1.00 | 1.0170 | 1.0633
     20 |  0.50 | 1.0715 | 1.1111
     50 |  0.20 | 1.1926 | 1.2115
    100 |  0.10 | 1.2725 | 1.2822
    200 |  0.05 | 1.3298 | 1.3347
   1000 |  0.01 | 1.3956 | 1.3966
Example centre relaxation G: 0.5767
Example centre factor, formula: 1.4907
Example centre factor, finite elements: 1.4910
Example layer-mean factor, formula: 1.5143
Example layer-mean factor, finite elements: 1.5146
Misfit read with bulk formula: 0.6815 %
Misfit read with thin formula: 0.9465 %
Layer-centre strain at foil surface: 1.8497 %
Layer-centre strain at foil mid-plane: 1.1854 %
Substrate strain 10 nm from interface: -0.0359 %
Integrated layer-plus-substrate extension: 0.10240 nm
Largest G on scan: 1.0269 at h/t = 1.30
Smallest centre factor on scan: 1.2666
Leading pole a: 1.1254 + 2.1062 i
Rough Si C11, C12, C44: 166, 64, 80 GPa
Rough Ge C11, C12, C44: 128, 48, 67 GPa
Cubic Si bulk factor: 1.7711
Cubic Si thin factor, [100] foil: 1.2783
Cubic Si thin factor, [110] foil: 1.3622
[110] change from isotropic thin factor: 6.42 %
20% Ge stiffness, thin [110] factor: 1.3631
Change in this thin factor due to alloy stiffness: 0.06 %
Rough surface stress: 1.0 N/m per face
Balancing foil stress: 40.0 MPa
Common surface-stress strain size: 0.0221 %
finished without a failed check
```
